# Reaction-diffusion exponents for interface traps: atomic and molecular hydrogen

A transistor with a hafnium-oxide gate stack has been stressed for 1000 s, and its threshold has moved by about 5.5 mV through new interface traps. What shift should be entered for ten years? If the traps grow as $t^{1/4}$, the model devices below reach 135 mV; if they grow as $t^{1/6}$, they reach 44 mV. The choice depends on whether the hydrogen that leaves the interface travels as atoms or as molecules, and on whether either power law still holds at ten years.

## 1. What is conserved

Silicon atoms at the interface with the dielectric carry $N_0$ Si-H bonds per unit area. Stress breaks some of them. Each broken bond is a trap, and each has released one hydrogen atom. Let $N(t)$ be the trap density per area, and $C(x,t)$ the volume density of the mobile species at distance $x>0$ from the interface. The medium is uniform and very deep, with diffusivity $D$, and at $t=0$ there are neither traps nor mobile hydrogen:

$$\frac{\partial C}{\partial t}=D\frac{\partial^2 C}{\partial x^2},\qquad C(x,0)=0,\qquad N(0)=0 .$$

Integrating over $x$, with no flux at great depth, gives

$$\frac{d}{dt}\int_0^\infty C\,dx=-D\left.\frac{\partial C}{\partial x}\right|_{x=0}.$$

The right side is the particle flux entering the medium. If each particle carries $\nu$ hydrogen atoms ($\nu=1$ for H, $\nu=2$ for H$_2$) and hydrogen stored elsewhere is negligible, the traps grow at $\nu$ times this flux. Both sides start from zero, so

$$N(t)=\nu\int_0^\infty C(x,t)\,dx. \tag{1}$$

## 2. Simple case: a fixed surface concentration

Equation (1) needs the content of the medium for a given surface concentration $C(0,t)$. Take the Laplace transform in time, with variable $s$ and transforms marked by a tilde. The diffusion equation becomes $s\tilde C=D\,\tilde C''$, whose decaying solution is $\tilde C(x,s)=\tilde C(0,s)\,e^{-x\sqrt{s/D}}$. Hence

$$\int_0^\infty\tilde C\,dx=\sqrt{D}\,s^{-1/2}\,\tilde C(0,s).$$

Since $\int_0^\infty e^{-st}t^{-1/2}dt=\sqrt{\pi}\,s^{-1/2}$, the factor $s^{-1/2}$ is the transform of $1/\sqrt{\pi t}$. A product of transforms is the transform of a convolution, so

$$\int_0^\infty C\,dx=\sqrt{\frac D\pi}\int_0^t\frac{C(0,\tau)}{\sqrt{t-\tau}}\,d\tau . \tag{2}$$

For constant $C(0,t)=C_0$ the integral is $2C_0\sqrt t$, and $N=2\nu C_0\sqrt{Dt/\pi}$. A fixed surface concentration thus gives the exponent one half. Smaller exponents require a surface concentration that falls as traps accumulate.

## 3. Atomic hydrogen

Stress breaks bonds at rate $k_F$, and returning atoms repair traps with rate constant $k_R$:

$$\frac{dN}{dt}=k_F(N_0-N)-k_R\,N\,C(0,t). \tag{3}$$

Two assumptions enter here. Few bonds are broken, $N\ll N_0$. The interface reactions are fast, so that $dN/dt$ is a small difference between two large terms. Then the two terms balance:

$$C(0,t)=\frac{K_1N_0}{N(t)},\qquad K_1=\frac{k_F}{k_R}. \tag{4}$$

More traps mean more repair, so less free hydrogen is needed for balance. Combining (1), (2) and (4) gives a closed equation,

$$N(t)=K_1N_0\sqrt{\frac D\pi}\int_0^t\frac{d\tau}{N(\tau)\sqrt{t-\tau}} .$$

Try $N=At^n$. With $\tau=ut$,

$$\int_0^t\frac{\tau^{-n}}{\sqrt{t-\tau}}d\tau=t^{1/2-n}\int_0^1u^{-n}(1-u)^{-1/2}du=t^{1/2-n}\,\frac{\Gamma(1-n)\sqrt\pi}{\Gamma(3/2-n)},$$

where the last step is the beta integral with $\Gamma(1/2)=\sqrt\pi$. The factors $\sqrt\pi$ cancel:

$$At^n=\frac{K_1N_0\sqrt D}{A}\,\frac{\Gamma(1-n)}{\Gamma(3/2-n)}\,t^{1/2-n}.$$

Equal powers require $n=1/2-n$, so $n=1/4$. Multiplying by $A$ and restoring the time gives

$$N^2=K_1N_0\sqrt{Dt}\,\frac{\Gamma(3/4)}{\Gamma(5/4)}=1.352\,K_1N_0\sqrt{Dt}. \tag{5}$$

No shape was assumed for the diffusion profile.

**Early limit.** At very short times $N$ and $C(0,t)$ are both small, so repair, which contains their product, drops out of (3) and $N=k_FN_0t$. The quarter power takes over when $dN/dt=N/(4t)$ has become much smaller than $k_FN_0$. A numerical solution of (3) with the diffusion equation, using the parameters of section 7 in the dilute form described in section 5, reproduces the linear law at $10^{-5}$ s to the printed digits. This checks the equations only: $\sqrt{Dt}$ is then 0.003 nm, and about 0.1 nm where the two laws cross near 0.01 s, too short for continuum diffusion to describe a real interface.

## 4. Molecular hydrogen

Now let almost all released hydrogen be H$_2$, with atomic hydrogen a minor species of density $h$ near the interface. Bond breaking and repair by atoms still balance, so $h=K_1N_0/N$. Molecules can form in two ways.

*Dimerization*, $2\mathrm H\rightleftharpoons\mathrm H_2$, with equilibrium constant $K$, gives

$$C(0,t)=Kh^2=KK_1^2\,\frac{N_0^2}{N^2}.$$

*Exchange*, in which an atom takes the hydrogen from an intact bond and leaves a trap plus H$_2$, has forward and reverse rate constants $k_x$ and $k_y$. Balance means $k_xN_0h=k_yNC(0,t)$, so

$$C(0,t)=\frac{k_x}{k_y}\frac{N_0}{N}\,h=\frac{k_Fk_x}{k_Rk_y}\,\frac{N_0^2}{N^2}.$$

Both have the form $C(0,t)=K_2N_0^2/N^2$. In both, one molecule corresponds to two traps, so $\nu=2$. Given fast balance, the pathway affects the value of $K_2$ but not the exponent.

The two species can be treated together by writing $C(0,t)=g/N^p$, with $p=1$, $g=K_1N_0$ for atoms and $p=2$, $g=K_2N_0^2$ for molecules. Then

$$N(t)=\nu g\sqrt{\frac D\pi}\int_0^t\frac{N(\tau)^{-p}}{\sqrt{t-\tau}}d\tau. \tag{6}$$

Inserting $N=At^n$ replaces $n$ by $pn$ inside the beta integral. The powers match when $n=1/2-pn$, hence

$$n=\frac1{2(p+1)},\qquad N^{p+1}=\nu g\sqrt{Dt}\,\frac{\Gamma(1-pn)}{\Gamma(3/2-pn)}. \tag{7}$$

For molecules $n=1/6$ and $pn=1/3$, so

$$N^3=2K_2N_0^2\sqrt{Dt}\,\frac{\Gamma(2/3)}{\Gamma(7/6)}=2.92\,K_2N_0^2\sqrt{Dt}. \tag{8}$$

**Check at $p=0$.** The surface concentration is then the constant $g$. Equation (7) gives $n=1/2$ and the factor $\Gamma(1)/\Gamma(3/2)=2/\sqrt\pi$, which is the result of section 2.

## 5. Is the power law the solution?

Finding one solution of (6) does not exclude others. Suppose $N_1$ and $N_2$ both solve it up to a time $T$, with square-integrable surface concentrations, and let $c=g(N_1^{-p}-N_2^{-p})$ be the difference of these concentrations. Subtracting the two equations, multiplying by $c$ and integrating gives

$$\int_0^Tc\,(N_1-N_2)\,dt=\frac\nu2\sqrt{\frac D\pi}\int_0^T\!\!\int_0^T\frac{c(t)c(\tau)}{\sqrt{|t-\tau|}}\,d\tau\,dt .$$

The factor $1/2$ appears because the symmetric square contains the region $\tau<t$ twice. Now use

$$\frac1{\sqrt{|u|}}=\sqrt{\frac2\pi}\int_0^\infty\frac{\cos\omega u}{\sqrt\omega}\,d\omega .$$

The double integral becomes

$$\sqrt{\frac2\pi}\int_0^\infty\frac{1}{\sqrt\omega}\left|\int_0^Tc(t)e^{i\omega t}dt\right|^2d\omega\ \ge 0,$$

which vanishes only for $c=0$. On the left, however, $N^{-p}$ falls as $N$ rises, so $c\,(N_1-N_2)\le0$ at every time. Both sides must therefore be zero, $c=0$, and $N_1=N_2$. The power laws belong to the class considered, since $C(0,t)^2$ varies as $t^{-1/2}$ or $t^{-2/3}$, both integrable at zero.

This proves uniqueness for the balanced equation (6). That the full kinetics approach it is shown here numerically, not proved. The rate equations were solved together with diffusion, assuming neither balance nor a power law. To isolate the limit $N\ll N_0$, the parameters of section 7 were changed to ten thousand times more bonds, with $k_F$ and $k_x$ reduced by the same factor. For dimerization, $K=K_2/K_1^2$ and the reaction was made fast. Between 100 and 1000 s the exponents were 0.2501 for atoms, 0.1666 for molecules by exchange and 0.1668 by dimerization. At 1000 s all three densities agreed with (7) to about one part in ten thousand.

## 6. A medium of finite depth

Let the H$_2$ diffuse in a layer of thickness $L$. Equation (8) can hold while $\sqrt{Dt}\ll L$. After times of order $L^2/D$ the far side matters.

If the far side is **blocked**, the concentration becomes uniform and $N=2LC=2LK_2N_0^2/N^2$. Growth stops at

$$N^3=2LK_2N_0^2. \tag{9}$$

If the far side **absorbs** every molecule, the profile becomes nearly linear and the flux is $DC(0,t)/L$. Hydrogen now leaves the layer, so (1) no longer holds, but each entering molecule still accounts for two traps:

$$\frac{dN}{dt}=\frac{2DK_2N_0^2}{LN^2}\quad\Rightarrow\quad\frac{d(N^3)}{dt}=\frac{6DK_2N_0^2}{L}. \tag{10}$$

At late times $N^3\approx6DK_2N_0^2t/L$, and the exponent rises to one third. The dilute numerical solution with $L=100$ nm gave 0.3334 between one and ten years.

## 7. Numbers for a gate stack

Take $N_0=5\times10^{12}$ cm$^{-2}$, $D=10^{-14}$ cm²/s and $k_F=0.1$ s$^{-1}$. For the molecular case, $k_R=10^{-14}$, $k_x=10^{-16}$ and $k_y=2.5\times10^{-16}$ cm³/s, so

$$K_2=\frac{0.1\times10^{-16}}{10^{-14}\times2.5\times10^{-16}}=4\times10^{12}\ \mathrm{cm^{-3}}.$$

Atomic hydrogen is confined to a 1 nm reaction layer. The atomic case has its own $k_R=2\times10^{-16}$ cm³/s, giving $K_1=5\times10^{14}$ cm$^{-3}$, so that both cases start from similar damage at 1000 s. There $\sqrt{Dt}=31.62$ nm $=3.162\times10^{-6}$ cm, and

$$\text{H:}\quad N^2=1.352\,(5\times10^{14})(5\times10^{12})(3.162\times10^{-6})\ \mathrm{cm^{-4}},\quad N=1.03\times10^{11}\ \mathrm{cm^{-2}},$$

$$\text{H}_2\text{:}\quad N^3=2.92\,(4\times10^{12})(5\times10^{12})^2(3.162\times10^{-6})\ \mathrm{cm^{-6}},\quad N=9.74\times10^{10}\ \mathrm{cm^{-2}}.$$

The stack has 0.8 nm of silica and 2 nm of hafnia, with relative permittivities 3.9 and 20. Its equivalent oxide thickness is $0.8+2\times3.9/20=1.19$ nm and its capacitance 2.90 µF/cm². With one positive elementary charge $q$ per trap, the shift has magnitude $qN/C_{\rm ox}$, where $C_{\rm ox}$ is that capacitance: 5.7 mV for H and 5.4 mV for H$_2$.

From 1000 s to ten years the laws multiply these values by about 24 and 8, giving 135 mV and 44 mV. The atomic value breaks its own assumption, since $N=2.45\times10^{12}$ cm$^{-2}$ is 49% of all bonds. The full kinetics, which include the loss of intact bonds, give $1.96\times10^{12}$ cm$^{-2}$. For molecules they lower $8.0\times10^{11}$ to $7.3\times10^{11}$ cm$^{-2}$.

The gate thickness matters far more. For $L=100$ nm, $L^2/D=10^4$ s, about three hours. At ten years, the full molecular kinetics give $1.24\times10^{11}$ cm$^{-2}$ with a blocked far side and $3.38\times10^{12}$ cm$^{-2}$ with an absorbing one, or about 7 and 186 mV. The sixth-root value lies between them and describes neither. These molecular values also rest on confining the atoms to 1 nm. Balance gives $h/C(0,t)=(k_y/k_x)\,N/(N_0-N)$, which is 0.05 at 1000 s but 0.43 at ten years in the deep medium and about 5 with the absorbing far side. If atoms diffused as fast as H$_2$, the absorbing gate would reach about 230 mV; if they were a hundred times faster, the deep medium would reach about 62 mV instead of 40 mV. For this gate, the finite depth has little effect on (8) during the first 1000 s, while the ten-year number depends on what happens to hydrogen at the far side.

## 8. Removing the stress

Suppose stress ends at $t_s$, bond breaking stops, and the interface captures all returning H$_2$, each molecule repairing two traps. Then $C(0,t)=0$ after $t_s$, and (2) still gives the content:

$$N(t)\propto\int_0^{t_s}\frac{\tau^{-1/3}}{\sqrt{t-\tau}}d\tau=t^{1/6}\int_0^{t_s/t}u^{-1/3}(1-u)^{-1/2}du .$$

Dividing by the value at $t_s$,

$$\frac{N(t)}{N(t_s)}=\left(\frac t{t_s}\right)^{1/6}I_{t_s/t}\!\left(\tfrac23,\tfrac12\right), \tag{11}$$

where $I_z(a,b)$ is the beta integral up to $z$ divided by its full value. At $t=t_s$ the ratio is one, as required. After 1000 s of stress, 97.6% of the traps remain 1 s later and 46.5% remain 1000 s later. Setting $k_F=0$ in the dilute exchange kinetics after 1000 s of stress gave the same fractions to within 0.01.

## 9. Beside a real device

The stack dimensions and bond density are rough values for a p-channel hafnium-oxide transistor stressed near 125 °C; temperature and field are absorbed in the constants. The kinetic constants are effective model values. In particular, $k_F=0.1$ s$^{-1}$ presumes strong help from the stress in breaking a strong bond. The diffusivity is assigned to the gate layer. In silica, H$_2$ is much faster, roughly $10^{-9}$ cm²/s. If this value is used for the whole 2.8 nm stack, hafnia included, H$_2$ crosses it in about 0.08 ms, so the thin dielectric cannot serve as the deep medium. At the surface concentration it would hold hydrogen equal to 6% of $N$ at 1000 s; atomic hydrogen, if it spread through the whole gate, would hold 5%. By (8) the first ratio varies as $N^{-3}$, that is, as $t^{-1/2}$. Near 10 s this storage is therefore not small. Adding it to (6) lowers the local exponent to about 0.10 at 10 s and the mean exponent between 10 and 1000 s to 0.14. At 1 V overdrive the trap charge after 1000 s is below 1% of the channel hole charge. The field in the silica is then about 8 MV/cm, a stress-level field; the ten-year values assume that the stress constants hold throughout and are not shifts at operating bias.

Real stacks also trap holes in the dielectric, which the model omits. If $N_h=5\times10^{10}$ cm$^{-2}$ holes were trapped before the first reading and stayed, they would add 2.8 mV and, with (8) for the interface traps, lower the apparent exponent between 10 and 1000 s from 0.167 to 0.095 (from 0.14 to 0.08 if the storage in the dielectric is included). For a constant $N_h$ counted with the same weight as interface traps,

$$\frac{d\ln(N+N_h)}{d\ln t}=n\,\frac{N}{N+N_h}. \tag{12}$$

With atomic hydrogen, $n=1/4$, and $N_h=N/2$, this local slope is $1/6$. An observed exponent near one sixth therefore does not establish molecular diffusion. Recovery offers a separate test of the model: after 1000 s of stress, (11) loses just 2.4% in the first second. Equation (11) omits the hydrogen stored in the thin dielectric. With the 6% estimated above, its rapid return would raise the loss to about 8%, and atomic hydrogen spread through the gate could add up to about 5% more. If a measured shift loses much more than these together in the same time, returning hydrogen with these parameters does not explain it, and hole release is a candidate.

For extrapolation, (8) is justified within this model when the trapped-hole part has been separated, the interface reactions are fast, hydrogen stored in the thin dielectric is negligible, atomic hydrogen carries a negligible share of the transport up to the final time, $N\ll N_0$, and $\sqrt{Dt}$ remains well below the depth available to H$_2$ up to the final time. The example meets the last condition moderately at 1000 s and fails it at ten years. The remaining values are in the numerical output.

## Calculated quantities

```
INPUTS (rough model values)
Si-H bonds N0: 5e+12 cm^-2
diffusivity D in gate: 1e-14 cm2/s
breaking rate kF: 0.1 1/s
kR, H2 case: 1e-14 cm3/s
kx, H2 case: 1e-16 cm3/s
ky, H2 case: 2.5e-16 cm3/s
kR, H case: 2e-16 cm3/s
gate thickness L: 100 nm
H reaction layer: 1 nm
silica layer: 0.8 nm
hafnia layer: 2 nm
relative permittivity, silica: 3.9
relative permittivity, hafnia: 20
TESTS IN THE DILUTE LIMIT, 100 to 1000 s
H: exponent 0.2501, simulation/law 0.9999
H2 exchange: exponent 0.1666, simulation/law 1.0001
H2 dimer: exponent 0.1668, simulation/law 0.9999
H at 1e-5 s, simulation/(kF N0 t): 1
absorbing gate, late exponent: 0.3334
EXAMPLE
K1, H case: 5e+14 cm^-3
K2, H2 case: 4e+12 cm^-3
gamma factor, H: 1.352
gamma factor, H2: 1.46
equivalent oxide thickness: 1.19 nm
capacitance: 2.902 uF/cm2
sqrt(D t) at 1000 s: 31.62 nm
H law, 1000 s: 1.034e+11 cm^-2, 5.71 mV
H law, 10 years: 2.450e+12 cm^-2, 135.29 mV
H2 law, 1000 s: 9.737e+10 cm^-2, 5.38 mV
H2 law, 10 years: 8.034e+11 cm^-2, 44.36 mV
NEGLECTED EFFECTS
H2 full kinetics/law, 1 s: 0.9919
H2 full kinetics/law, 1000 s: 0.9878
H2 10 years, bond depletion: 7.272e+11 cm^-2
H 10 years, bond depletion: 1.956e+12 cm^-2
H2 10 years, blocked gate: 1.239e+11 cm^-2
H2 10 years, absorbing gate: 3.376e+12 cm^-2
gate filling time L^2/D: 1e+04 s
H2 diffusivity in silica, rough: 1e-09 cm2/s
dielectric crossing time: 7.8e-05 s
H in dielectric / N, 1000 s: 0.061
atomic H filling gate / N, 1000 s: 0.053
fast hole traps: 5e+10 cm^-2
their threshold shift: 2.76 mV
apparent exponent with them, 10-1000 s: 0.0949
fraction left 1 s after 1000 s stress: 0.9757
fraction left 1000 s after stress: 0.4651
gate overdrive: 1 V
trap charge / channel holes, 1000 s: 0.0054
```
